# Two Proofs of the Low–Burnett–Kroll Soft-Photon Theorem, part 2

We seek the $1/k$ and $k^0$ terms of the amplitude $M$ for $a+b\to c+d+\gamma$, with $a,c$ of spin ½ and $b,d$ of spin 0, all massive. A first derivation, from off-shell functions and gauge identities, gave (1), (11) and (12) below; a second follows.

**Conventions.** $\hbar=c=1$, GeV, $e^2=4\pi\alpha$, metric $(+,-,-,-)$, $\not p=\gamma^\mu p_\mu$, $\bar uu=2m$, $D_\mu=\partial_\mu+ieQA_\mu$. Leg $i$ has momentum $p_i$, mass $m_i$, charge $eQ_i$, and $\eta_i=\pm1$ for outgoing/incoming; $\sum_i\eta_ip_i+k=0$, $k^2=0$, $\varepsilon\cdot k=0$. A propagator is $iS$, a photon vertex $-ie\Gamma^\mu$, the elastic amplitude $i\bar u_cTu_a$.

**Symbols.** $F=\not\varepsilon\not k$, which at rest reduces to $-\boldsymbol\sigma\cdot\mathbf B$; $\Lambda_i=(\not p_i+m_i)/2m_i$; $\partial_{i\nu}=\partial/\partial p_i^\nu$. The elastic surface $E$ is $p_i^2=m_i^2$, $\sum\eta_ip_i=0$; $N$ is any smooth extension of $\Lambda_cT\Lambda_a$ off $E$, and $W$ extends the spin-summed elastic rate. $\hat\mu_i=Q_i+\kappa_i$, with magnetic moment $e\hat\mu_i/2m_i$.
$$J=\sum_i\eta_iQ_i\frac{\varepsilon\cdot p_i}{p_i\cdot k},\qquad G_i^\nu=Q_i\left(\frac{\varepsilon\cdot p_i}{p_i\cdot k}k^\nu-\varepsilon^\nu\right)$$
In $J\cdot J$, $J^\mu=\sum\eta_iQ_ip_i^\mu/p_i\cdot k$.

**Results.**
$$\frac{M}{e}=\bar u_c\left[\Big(J+\sum_iG_i\cdot\partial_i\Big)N+\hat\mu_c\frac{FN}{2p_c\cdot k}-\hat\mu_a\frac{NF}{2p_a\cdot k}\right]u_a+O(k),\tag{1}$$
$$\sum|M|^2=-e^2J\!\cdot\!J\Big[W+\sum_i\delta p_i\cdot\partial_iW\Big]+O(k^0),\qquad\delta p_i=\frac{Q_i}{J\cdot J}\Big[\frac{J\cdot p_i}{p_i\cdot k}k-J\Big],\tag{11}$$
$$\sum|M|^2=-e^2J\!\cdot\!J\;W(p+\delta p)+O(k^0).\tag{12}$$
Equation (11) is the Burnett–Kroll (BK) form.

**First derivation.** $I$ sums photon insertions off the external legs:
$$k_\mu\Gamma^\mu(p,P)=Q\,[S^{-1}(P)-S^{-1}(p)].\tag{2}$$
$$I(k=0)=-e\sum_iQ_i\,\varepsilon\cdot\partial_iT .\tag{3}$$
For an outgoing fermion, $P=p+k$, $x=P^2-m^2$, $S=(\not P+m)/x+S_{\rm reg}$, and
$$\bar u\Gamma^\mu=\bar u\,[g_1\gamma^\mu+g_2\gamma^\mu\not k+g_3p^\mu+g_4p^\mu\not k+g_5k^\mu+g_6k^\mu\not k].$$
At the origin $g_1+mg_3=Q$, $\kappa=2mg_2-mg_3$.
$$\bar u\not k=\bar u(\not P-m).\tag{4}$$
$$\bar u\not\varepsilon(\not P-m)=\bar u\,[2\varepsilon\cdot p-2m\not\varepsilon+F].\tag{5}$$
$$\bar u\,\varepsilon\!\cdot\!\Gamma\,S=\bar u\Big[(g_1+mg_3)\not\varepsilon+(g_2-\tfrac12g_3)F\Big]\frac{\not P+m}{x}+\bar u\Big[\tfrac12g_3\not\varepsilon+g_4\,\varepsilon\cdot p+\varepsilon\!\cdot\!\Gamma S_{\rm reg}\Big].\tag{6}$$
On shell, as $k^2\to0$,
$$\bar u(p)\,\varepsilon\!\cdot\!\Gamma\,u(P)=\bar u(p)\left[\frac{Q\,\varepsilon\cdot p}{m}+\frac{\hat\mu F}{2m}\right]u(P).\tag{7}$$

**Null-vector lemma.** If $\rho^\mu(k)=\rho^\mu(0)+O(k)$ and $k_\mu\rho^\mu(k)=k_\mu V^\mu+O(k^2)$ for all real null $k$ near zero, then $\rho^\mu(0)=V^\mu$.

### Three-point amplitudes

The second derivation uses physical amplitudes, continued to complex on-shell momenta. The continuation cannot be avoided: in the rest frame of a massive $p$, the condition $p\cdot k=0$ means $k^0=0$, and $k^2=0$ then means $\mathbf k^2=0$, whose single real solution is $k=0$. For complex $\mathbf k$ it is a cone, on which $P=p+k$ satisfies $P^2=m^2$.

On this cone the amplitude for a fermion $P\to p+\gamma$ is linear in $\varepsilon$, Lorentz covariant and, by assumption, parity even. It is a combination of $\bar u(p)\{\not\varepsilon,\ F,\ \varepsilon\cdot p,\ \varepsilon\cdot p\not k\}u(P)$, by the same counting of Dirac structures as before. All invariants are fixed, $p^2=P^2=m^2$ and $k^2=0$, so the coefficients are constants. By (4), $\bar u\not ku(P)=0$, which removes the fourth structure. By (5), $2m\,\bar u\not\varepsilon u(P)=\bar u(2\varepsilon\cdot p+F)u(P)$, which removes the first. Two constants remain, and we name them by
$$\mathcal A_3=\bar u(p)\left[\frac{Q\,\varepsilon\cdot p}{m}+\frac{\hat\mu F}{2m}\right]u(P),\tag{13}$$
with vertex factor $-ie$. Both structures vanish under $\varepsilon\to k$. Here $Q$ is defined as a coupling, with no conservation law attached yet, and $e\hat\mu/2m$ is the coefficient of $-\boldsymbol\sigma\cdot\mathbf B$, the full magnetic moment. For a scalar the single structure is $2Q\,\varepsilon\cdot p$.

### Poles and their residues

Two assumptions are made about the radiative amplitude, for kinematics in which no two leg momenta are parallel. First, at $p_i\cdot k=0$ it has a simple pole whose residue is the three-point amplitude times the elastic amplitude, summed over the spin of the intermediate particle. Second, these poles are its sole singularities near $k=0$, in this sense: if $\mathcal P^\mu$ is a sum of terms (analytic numerator)$/p_i\cdot k$ with the same residues, then
$$M^\mu/e=\mathcal P^\mu+R^\mu+k^\mu Y,$$
where $R^\mu$ has a Taylor series in $k$ and the last term, which may contain poles, vanishes against both $\varepsilon$ and $k$.

For leg $c$, $P=p_c+k$ and $P^2-m_c^2=2p_c\cdot k$. On the pole $(p_a,p_b,P,p_d)$ lies on $E$. The spin sum gives $\sum_su_s(P)\bar u_s(P)Tu_a=2m_c\Lambda(P)T\Lambda_au_a=2m_cN(P)u_a$. With the factor $(-ie)(i)=e$,
$$\frac Me\to\bar u_c\left[\frac{Q_c\varepsilon\cdot p_c}{m_c}+\frac{\hat\mu_cF}{2m_c}\right]\frac{2m_cN(p_c+k)}{2p_c\cdot k}u_a=\bar u_c\left[Q_c\frac{\varepsilon\cdot p_c}{p_c\cdot k}+\frac{\hat\mu_cF}{2p_c\cdot k}\right]N(p_c+k)\,u_a .$$
For leg $a$, $P=p_a-k$, the denominator is $-2p_a\cdot k$, (13) is used for $p_a\to P+\gamma$ with $\varepsilon\cdot P=\varepsilon\cdot p_a$, and $\sum_s\bar u_cTu_s(P)\bar u_s(P)=2m_a\bar u_cN(P)$:
$$\frac Me\to-\bar u_c\,N(p_a-k)\left[Q_a\frac{\varepsilon\cdot p_a}{p_a\cdot k}+\frac{\hat\mu_aF}{2p_a\cdot k}\right]u_a .$$
The scalars give $\eta_iQ_i(\varepsilon\cdot p_i/p_i\cdot k)\,\bar u_cN(p_i+\eta_ik)u_a$.

Fix an analytic extension $N$ and let $\mathcal P$ be the sum of these four expressions, now read away from the poles. Another extension would differ at the argument $p_i+\eta_ik$, which conserves momentum and has the other legs on shell, by $(P^2-m_i^2)Y_i=2\eta_i\,p_i\cdot k\,Y_i$. This cancels the pole and merely moves an analytic piece between $\mathcal P$ and $R$.

### Gauge invariance fixes the remainder

The third assumption is $k_\mu M^\mu=0$ for null $k$. Under $\varepsilon\to k$, $F\to0$ and $\varepsilon\cdot p_i/p_i\cdot k\to1$, so
$$k\cdot R=-\sum_i\eta_iQ_i\,\bar u_cN(p_i+\eta_ik)u_a=-\Big(\sum_i\eta_iQ_i\Big)\bar u_cNu_a-k_\mu\sum_iQ_i\,\bar u_c\,\partial_i^\mu N\,u_a+O(k^2).\tag{14}$$
The left side is $O(k)$. At order $k^0$, (14) therefore demands $\sum\eta_iQ_i=0$ for any process with a nonvanishing elastic amplitude: charge conservation is a result. At order $k$, fix an elastic point $p^0$, and for each real null direction $\hat k$ choose radiative momenta $p(\omega)=p^0+O(\omega)$. Replacing $p$ by $p^0$ in terms already of order $k$ costs $O(k^2)$, so the lemma applies and
$$R^\mu(0)=-\sum_iQ_i\,\bar u_c\,\partial_i^\mu N\,u_a .$$
Evaluating the right side at the radiative momenta instead costs $O(k)$. Expanding $N(p_i+\eta_ik)=N+\eta_ik\cdot\partial_iN$ in the convective terms of $\mathcal P$, dropping the shift in the $F$ terms, and adding $\varepsilon\cdot R(0)$ gives
$$JN+\sum_iQ_i\Big(\frac{\varepsilon\cdot p_i}{p_i\cdot k}k-\varepsilon\Big)\!\cdot\partial_iN+\hat\mu_c\frac{FN}{2p_c\cdot k}-\hat\mu_a\frac{NF}{2p_a\cdot k}$$
between $\bar u_c$ and $u_a$, which is (1). Since $N$ was arbitrary among analytic extensions, independence of the extension comes with the proof.

The argument also shows why it stops at this order. A term $R^\mu=C^{\mu\nu}k_\nu$ with antisymmetric $C$ has no pole and satisfies $k\cdot R=0$ identically, so neither residues nor gauge invariance constrain it. It depends on the photon through $\varepsilon_\mu k_\nu-\varepsilon_\nu k_\mu$, the field strength. The magnetic moment of an exchanged particle is a term of this kind, being proportional to $F$ with no leg pole.

### What each derivation assumes

*Framework.* The first needs a field theory with a gauge-invariant effective action, in which $S$, $\Gamma^\mu$ and the amputated $T$ exist off shell. These objects depend on the choice of fields, and half of the work is to show that this dependence cancels. The second needs on-shell amplitudes, but needs them at complex momenta, with factorization on poles that real momenta do not reach.

*Gauge invariance.* The first uses it piece by piece, through (2) for each leg and (3) for the interior. The second uses the single statement $k\cdot M=0$ for the total.

*Charge.* The first takes $Q_i$ from the transformation law of the field, assumes $\sum\eta_iQ_i=0$, and derives that the pole coefficient equals $Q_i$. The second defines $Q_i$ by the pole coefficient and derives the conservation law.

*Moments.* In the first, $\kappa=2mg_2-mg_3$ appears as a particular combination of off-shell coefficients, and $Q+\kappa$ appears on shell through the Gordon form in (7), then in the radiative amplitude once the projectors are introduced. In the second, $\hat\mu$ is one of two constants from the start. Both assume parity at the leg vertex. Without it the structure $F\gamma_5$, which also vanishes under $\varepsilon\to k$, is allowed in (13). At rest $F\gamma_5\to i\boldsymbol\sigma\cdot\mathbf E$, so an electric dipole moment enters as an imaginary coefficient of this structure. It adds terms proportional to $F\gamma_5N/p_c\cdot k$ and $NF\gamma_5/p_a\cdot k$, which are of order $k^0$. No symmetry is assumed for $T$.

*Analyticity.* The first assumes Taylor series separately for $S_{\rm reg}$, the $g_j$, $T$ and $I$. The second assumes one for the total remainder. The first set implies the second assumption, since (6) and its counterparts for the other legs, together with analytic $T$ and $I$, exhibit $M$ as poles plus analytic terms. In exchange, the first derivation yields a statement the second does not make: each leg remainder vanishes separately at $k=0$, and the interior alone supplies (3). That is the information needed to check a diagrammatic calculation term by term.

*Shared content.* Both are of first order in $e$, both need massive legs that are isolated poles, and both use the null-vector lemma. A degenerate partner reached by a photon transition would add a pole at the same $p_i\cdot k=0$, with a transition moment multiplying a different elastic amplitude.

### Where the expansion fails

The expansion can converge only up to the nearest singularity of the functions expanded. The one-loop bubble with masses $m$ and $\mu$, a building block of $S$, shows this:
$$B(p^2)=-\int_0^1dx\,\ln\big[xm^2+(1-x)\mu^2-x(1-x)p^2\big].$$
The argument first vanishes when $p^2$ reaches the minimum over $x$ of $m^2/(1-x)+\mu^2/x$. The minimum lies at $x=\mu/(m+\mu)$ and equals $(m+\mu)^2$. The Taylor series about $p^2=m^2$ thus needs $2p\cdot k\ll\mu^2+2m\mu$, a range that closes as $\mu\to0$. On an incoming leg $p^2=m^2-\delta$ with $\delta=2p_a\cdot k$, and
$$B'(m^2-\delta)=\int_0^1dx\,\frac{x(1-x)}{x^2m^2+x(1-x)\delta+(1-x)\mu^2}.$$
For $\mu=0$ put $y=1-x$ and $s=m^2-\delta$. The integrand is $y/(m^2-ys)=-1/s+(m^2/s)/(m^2-ys)$, and
$$B'=-\frac1s+\frac{m^2}{s^2}\ln\frac{m^2}{\delta}.$$
For $m=1$ GeV, quadrature gives $8.2121$ and $10.5131$ GeV$^{-2}$ at $\delta=10^{-4}$ and $10^{-5}$ GeV$^2$, a rise of $2.301$ per decade against $\ln10=2.3026$; for $\mu=0.3$ GeV both slopes are $0.7226$ GeV$^{-2}$. With $\mu=0$, $B$ contains $\delta\ln\delta$. Multiplied by one leg pole $1/\delta$, such a term gives $\ln k$ at order $k^0$; in a self-energy, which stands between two leg poles, it gives $(\ln k)/k$ in that diagram. In the first derivation the split of $S$ into an isolated pole and an analytic $S_{\rm reg}$ breaks down; in the second the pole sits on a branch point. The proofs therefore do not cover virtual photons attached to the legs; the fate of the logarithms in a complete amplitude requires a separate calculation.

The expansion of $T(p_i+\eta_ik)$ has its own range. An $s$-channel pole $1/(s-M_s^2)$ is evaluated at both $s$ and $s-2\sqrt s\,\omega$, which requires $2\sqrt s\,\omega\ll|s-M_s^2|$; on a narrow resonance this range shrinks to the order of the width.

### A model with off-shell structure

The numerical check uses round parameters. The masses are $m_a=1.0$, $m_b=0.5$, $m_c=1.2$, $m_d=0.4$ GeV at $\sqrt s=2$ GeV, and
$$T=-g_t\frac{(1+c_5\gamma_5)[1+w(\not p_a-m_a)]}{(p_a-p_c)^2-M_t^2}-g_s\gamma_5\frac{1}{\not p_a+\not p_b-M_s}\not p_b\gamma_5,$$
with $g_t=1$ GeV, $g_s=1$ GeV$^{-1}$, $c_5=0.5$, $w=0.7$ GeV$^{-1}$, $M_t=0.8$ GeV, $M_s=(2.5-0.1i)$ GeV. The photon is attached to the four legs, to the exchanged scalar, to the $s$-channel fermion with its own $\kappa_N=1$, and to the vertices $w\not p_a$ and $\not p_b$ by $p\to p-eQ\varepsilon$. The fermion legs have $S^{-1}=A\not p-B$ with $A=A_0+ax+a_2x^2$, $B=mA_0+bx+b_2x^2$. Unit residue of $S=(A\not p+B)/(A^2p^2-B^2)$ requires the $x$-derivative of the denominator, $A_0(A_0+2m^2a-2mb)$, to equal $A_0$, so $A_0=1-2m^2a+2mb$. The vertex between $p_o$ and $p_i$ is the Ball–Chiu form
$$Q\Big[\tfrac12(A_o+A_i)\gamma^\mu+(p_o+p_i)^\mu\Big(\frac{A_o-A_i}{x_o-x_i}\frac{\not p_o+\not p_i}{2}-\frac{B_o-B_i}{x_o-x_i}\Big)\Big]$$
plus Pauli terms $\kappa_0[1+c(x_o+x_i)]X+h[(\not p_o-m)X+X(\not p_i-m)]$, $X=F/2m$. At the origin $g_1=QA_0$, $g_3=2Q(am-b)$, $g_2=\kappa_0/2m$, so $g_1+mg_3=Q$ and $\kappa=2mg_2-mg_3=\kappa_0+Q(A_0-1)$. For leg $a$, with $a=0.1$, $b=0.2$, $\kappa_0=1.3$, $Q=1$: $A_0=1-0.2+0.4=1.2$ and $\kappa_a=1.3+0.2=1.5$, the value returned by a fit of the on-shell vertex. For neutral $c$, $\kappa_c=\kappa_0=-2$.

The program tests (1) against the full diagram sum for four charge sets, two geometries each, and three extensions, one built from the on-shell $2\times2$ amplitudes. The residual extrapolated to $\omega\to0$ is at most $2.0\times10^{-8}$ of the $k^0$ term; with $\kappa_0$ in place of $\kappa$ it is at least $0.041$ of it. Switching $\kappa_N$ off changes the $k^0$ term by at most $1.3\times10^{-10}$ of it. For the rate, with $1/k$ coefficients measured in units of $\omega^2|J\cdot J|W/\sqrt s$, the residuals of (11) and (12) are at most $7.4\times10^{-8}$ and $1.3\times10^{-6}$. Raising both $\kappa$ by one changes the unpolarized coefficient by at most $1.4\times10^{-8}$ and the coefficient for polarized $a$ by up to $0.163$.

### Worked numbers

Take charges $(1,1,0,2)$ and $\omega=0.05$ GeV; the endpoint of the spectrum is $(4-1.6^2)/4=0.36$ GeV. The photon has polar angle $100^\circ$ and azimuth $40^\circ$, and $c$ moves at $60^\circ$, azimuth $0$, in the $cd$ rest frame. Then $p_i\cdot k=0.064936$, $0.035064$, $0.052087$, $0.047913$ GeV$^2$ for $a,b,c,d$. The products are $p_a\cdot p_b=(4-1-0.25)/2=1.375$, $p_a\cdot p_d=1.1875\times0.65396+0.64043\times0.25097=0.93731$, and $p_b\cdot p_d=0.8125\times0.65396-0.64043\times0.25097=0.37061$ GeV$^2$. The diagonal terms $Q_i^2m_i^2/(p_i\cdot k)^2$ are $237.15$, $203.34$, $278.79$, and the cross terms $2\eta_i\eta_jQ_iQ_j\,p_i\cdot p_j/(p_i\cdot k)(p_j\cdot k)$ are $+1207.8$ for $ab$, $-1205.0$ for $ad$, $-882.4$ for $bd$. Their sum, to the accuracy these rounded inputs allow, reproduces $J\cdot J=-160.38$ GeV$^{-2}$.

The extension used keeps $p_a,p_b$ and the direction of $p_c$ in the centre-of-mass frame. It maps to $s=4.000$, $t=-0.32147$ GeV$^2$, $W=5.56191$. The shifted point of (12) has $s=4.04820$, $t=-0.33953$ GeV$^2$, $W=5.41658$. In GeV$^{-2}$, for $\sum|M|^2/e^2$:

- leading term: $160.3801\times5.56191=892.02$;
- eq. (11): $892.02-25.81=866.21$;
- eq. (12): $160.3801\times5.41658=868.71$;
- full diagram sum: $937.03$.

Equations (11) and (12) differ by $2.5$, a term of order $k^0$ that neither controls.

For the cross section, the photon phase space is $\omega\,d\omega\,d\Omega_\gamma/2(2\pi)^3$, the $cd$ phase space is $|\mathbf p^*|d\Omega^*/16\pi^2\sqrt{s'}$ with $s'=s-2\sqrt s\,\omega=3.8$ GeV$^2$, the flux factor is $4|\mathbf p_{\rm in}|\sqrt s$, and the spin average is $\tfrac12$:
$$\frac{\omega\,d\sigma}{d\omega\,d\Omega_\gamma d\Omega^*}=\frac{\omega^2}{2(2\pi)^3}\cdot\frac{|\mathbf p^*|}{16\pi^2\sqrt{s'}}\cdot\frac{e^2/2}{4|\mathbf p_{\rm in}|\sqrt s}\cdot\frac{\sum|M|^2}{e^2}.$$
With $|\mathbf p^*|=0.50773$, $|\mathbf p_{\rm in}|=0.64043$ GeV and $e^2=0.0917012$, the three factors are $5.039\times10^{-6}$, $1.6494\times10^{-3}$, $8.949\times10^{-3}$, with product $7.438\times10^{-11}$. The full result is $7.438\times10^{-11}\times937.03=6.97\times10^{-8}$ GeV$^{-2}$/sr$^2$, or $0.0271$ nb/sr$^2$ with $1$ GeV$^{-2}=389379$ nb. The leading term gives $0.0258$ and (11) gives $0.0251$ nb/sr$^2$.

At the amplitude level the theorem performs as the power counting suggests. The norms over spins and polarizations, in GeV$^{-1}$, are $29.87$ for the leading term, $3.24$ for the derivative term, $6.18$ for the moment terms and $30.61$ for the full amplitude. The error relative to the full norm falls from $7.68/30.61=25\%$ to $0.561/30.61=1.8\%$. Between $\omega=0.01$ and $0.005$ GeV the leading error halves, $5.12\times10^{-2}\to2.56\times10^{-2}$, and the error of (1) drops by four, $6.93\times10^{-4}\to1.72\times10^{-4}$.

The rate behaves less simply. At $\omega=0.05$ GeV, (11) lies $7.6\%$ below the full rate while the leading term lies $4.8\%$ below it: the correction makes the estimate worse. The error of (11) does scale as $\omega^2$ relative to the full rate, $-1.25\times10^{-2}$, $-3.12\times10^{-3}$, $-7.78\times10^{-4}$ at $\omega=0.02,0.01,0.005$ GeV, so the theorem holds; the cause is the size of the next term. With $L$ the leading and $X$ the full amplitude, $|X|^2=|L|^2+2\mathrm{Re}\,L^*(X-L)+|X-L|^2$. Here $|L|^2=29.8746^2=892.5$; it differs from $892.02$ by a term of order $k^0$, because the extension $N$ used here is built with spinors at the projected $p_c$ and is taken between spinors at the radiative momenta. Also $|X-L|^2=7.6784^2=58.96$, so the interference is $937.03-892.49-58.96=-14.42$. The positive square $59.0$, of order $k^0$, makes up most of the gap $937.03-866.21=70.8$. The amplitude $X-L$ contains the moment terms, which cancel from the $1/k$ interference but not from this square. The $1/k$ term is negative at this geometry, so the leading estimate profits from a cancellation between two omitted orders.

This can be made quantitative by writing the rate as $\mathcal A/\omega^2+\mathcal B/\omega+\mathcal C$ and freezing the coefficients at their $\omega=0.05$ values, $\mathcal B\approx-25.81\times0.05=-1.29$ GeV$^{-1}$ and $\mathcal C\approx70.8$ GeV$^{-2}$. The leading error $|\mathcal B|/\omega-\mathcal C$ vanishes near $\omega=1.29/70.8\approx0.018$ GeV; the computed error changes sign between $0.02$ GeV ($-2.3\times10^{-3}$) and $0.01$ GeV ($+1.8\times10^{-3}$). Equation (11) becomes the better estimate when $\mathcal C<|\mathcal B|/\omega-\mathcal C$, that is below $\omega\approx1.29/141.6\approx0.009$ GeV; among the computed energies this occurs at $0.005$ GeV and not at $0.01$ GeV. Both frozen estimates lie somewhat high. At $\omega=0.01$ GeV the computed errors give $|\mathcal B|/\mathcal C\approx0.01\times(1.79+3.12)/3.12\approx0.016$ GeV, which places the sign change near $0.016$ GeV and the crossover near $0.008$ GeV. These crossover values belong to this model, this geometry and this extension, on which $\mathcal B$ depends.

For the choice of method in this example, squaring the amplitude (1) keeps the square of the $k^0$ term. By the triangle inequality its norm differs from the full norm by at most $1.83\%$, so the rate is within $2(0.0183)+0.0183^2\approx3.7\%$ of the full rate at $\omega=0.05$ GeV; this is a bound, not the actual error. The price is that the elastic spin amplitudes and the moments are needed instead of $W$ alone, and the order $k^0$ of the rate remains incomplete, because the interference of the $1/k$ amplitude with the structure-dependent $O(k)$ amplitude is of the same order.

## Computed results

```
masses a,b,c,d [GeV]: [1.0, 0.5, 1.2, 0.4]  charges [e]: (1, 1, 0, 2)  sqrt(s) [GeV]: 2.0
M_t = 0.8 GeV, M_s = (2.5-0.1j) GeV, kappa_N = 1.0
g_t = 1.0 GeV, g_s = 1.0 1/GeV, c5 = 0.5, w = 0.7 1/GeV
leg a: a=0.1 b=0.2 a2=0.05 b2=-0.05 c=0.3 h=0.4 [GeV powers] kappa0=1.3
leg a: A0=1.2000, fitted kappa=1.500000, Q+kappa=2.500000 [e/2m]
leg c: a=0.05 b=-0.1 a2=0.05 b2=-0.05 c=0.3 h=0.4 [GeV powers] kappa0=-2.0
leg c: A0=0.6160, fitted kappa=-2.000000, Q+kappa=-2.000000 [e/2m]
alpha = 0.007297353, e^2 = 0.0917012, 1 GeV^-2 = 389379 nb
leg remainder anisotropy [GeV^-1/2]: true kappa 8.7e-09, kappa0 0.427
worst Ward identity |k.M|/(e sqrt W): 1.2e-14
worst k^0 amplitude residual / k^0 term: 2.0e-08; with kappa0, smallest: 0.041
worst k^0 effect of kappa_N 1->0 / k^0 term: 1.3e-10
1/k residual (scaled): BK 7.4e-08, shifted 1.3e-06; 1/k term up to 6.728
1/k effect of kappa+1 (scaled): unpolarized 1.4e-08, polarized up to 0.163
same, polarized, worked example: 0.0177
bubble slope [GeV^-2], delta=1e-4,1e-5 GeV^2: mu=0: 8.2121 10.5131
   mu=0.3 GeV: 0.7226 0.7226; ln 10 = 2.3026
example: omega = 0.05 GeV; angles [deg] c* [60.  0.], photon [100.  40.]
k [GeV] = [ 0.05     0.03772  0.03165 -0.00868]
pa [GeV] = [1.1875  0.      0.      0.64043]
pb [GeV] = [ 0.8125   0.       0.      -0.64043]
pc [GeV] = [ 1.29604  0.41457 -0.0211   0.25965]
pd [GeV] = [ 0.65396 -0.45229 -0.01055 -0.25097]
p_i.k [GeV^2] = [0.064936 0.035064 0.052087 0.047913]
J.J = -160.3801 GeV^-2
projected elastic point: s=4.00000, t=-0.32147 GeV^2, W=5.56191
shifted elastic point: s=4.04820, t=-0.33953 GeV^2, W=5.41658
norms of M/e [GeV^-1]: leading 29.8746, derivative 3.2382, moment 6.1847
   exact 30.6109, exact-leading 7.6784, exact-LBK 0.5607
sum|M|^2/e^2 [GeV^-2]: 1/k^2 term 892.020, 1/k term -25.810
|p_in| = 0.64043 GeV, |p*_out| = 0.50773 GeV, prefactor = 7.43827e-11
leading: sum|M|^2/e^2=892.020 GeV^-2; omega dsigma=6.63508e-08 GeV^-2/sr^2 = 0.0258 nb/sr^2
BK: sum|M|^2/e^2=866.209 GeV^-2; omega dsigma=6.44310e-08 GeV^-2/sr^2 = 0.0251 nb/sr^2
BK shifted: sum|M|^2/e^2=868.711 GeV^-2; omega dsigma=6.46171e-08 GeV^-2/sr^2 = 0.0252 nb/sr^2
exact: sum|M|^2/e^2=937.027 GeV^-2; omega dsigma=6.96986e-08 GeV^-2/sr^2 = 0.0271 nb/sr^2
omega[GeV]  rel.err amplitude: leading, LBK | rel.err sum|M|^2: leading, BK
 0.100  4.642e-01 7.675e-02 | -2.032e-01 -2.645e-01
 0.050  2.508e-01 1.832e-02 | -4.803e-02 -7.558e-02
 0.020  1.023e-01 2.819e-03 | -2.323e-03 -1.247e-02
 0.010  5.124e-02 6.934e-04 | +1.787e-03 -3.118e-03
 0.005  2.561e-02 1.718e-04 | +1.630e-03 -7.779e-04
```
